# Why a Flux Jump Can Make the Island-Size Distribution Bimodal: test program

```python
"""Flux jump in submonolayer growth and the island-size distribution.

Result under test: with irreversible attachment the density n_s of islands of
s atoms is the adatom history n1(clock), blurred by a Poisson kernel:
    n_s = (sig1/sig) * integral n1 * exp(-x) x^(s-2)/(s-2)! d(clock),
x = age on the growth clock, d(clock) = sig*D*n1*dt.  Constant F and D give
one peak; a sudden flux rise by a factor r renews nucleation and can add a second.
Symbols: F flux (ML/s), D diffusion (sites^2/s), N islands per site,
sig, sig1 capture numbers of islands and of adatoms, theta coverage (ML).
A lattice simulation with extended islands tests the mechanism without the
mean-field assumption.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, trapezoid
from scipy.special import gammaln, xlogy

# ---------- example: cooled fcc metal (100) homoepitaxy, rough values ----------
T = 210.0              # K
BARRIER = 0.40         # eV, adatom hop
ATTEMPT = 1e13         # 1/s
BOND = 0.25            # eV, extra cost of breaking a dimer
DIMER_BARRIER = 0.50   # eV, dimer hop
ADSORPTION = 2.5       # eV, desorption
SPACING = 0.29         # nm, site spacing
F1, JUMP = 0.003, 10.0
THETA0, THETA_END = 0.10, 0.14
kT = constants.k * T / constants.e
hop_rate = ATTEMPT * np.exp(-BARRIER / kT)
D = hop_rate / 4
RATIO = D / F1

# ---------- lattice simulation ----------
SIDE = 2048                                # power of two: wrap by bit mask
SITES = SIDE * SIDE
WRAP = SITES - 1
HOPS = np.array([1, -1, SIDE, -SIDE, 0])   # resting avoids a parity artefact
D_STEP = 0.2                               # sites^2 per time step: (4/5)/4
INDEX = np.arange(200000, dtype=np.int32)
TAG = np.zeros(SITES, dtype=np.int32)
WINDOW = 5                                 # sizes in a running sum


def grow(state, flux, coverage, rng):
    """Deposit `coverage` at `flux` (ML per step) on a copy of the surface."""
    owner, size = state[0].copy(), state[1].copy()
    count, free = state[2], state[3].copy()
    arrivals = rng.poisson(flux * SITES, round(coverage / flux)).tolist()
    landing = rng.integers(0, SITES, sum(arrivals))
    used, at, pool = 0, 0, HOPS[:0]
    captured = nucleated = 0
    sum_capture = sum_pair = 0.0
    for k in arrivals:
        m = free.size
        if at + m > pool.size:
            pool = HOPS[rng.integers(0, 5, 1 << 20, dtype=np.uint8)]
            at = 0
        before = free
        free = (before + pool[at:at + m]) & WRAP
        at += m
        if k:
            new = landing[used:used + k]
            used += k
            free = np.concatenate((free, new))
            before = np.concatenate((before, new))
        own = owner.take(free)
        hit = own.nonzero()[0]
        keep = None
        if hit.size:                       # atom sticks at the site it came from
            ids = own[hit]
            np.add.at(size, ids, 1)
            owner[before[hit]] = ids
            captured += ids.size
            keep = own == 0
            free = free[keep]
        ix = INDEX[:free.size]
        TAG[free] = ix
        lost = TAG.take(free) != ix
        if lost.any():                     # adatoms met: new islands
            if keep is not None:
                before = before[keep]
            gone = np.zeros(free.size, dtype=bool)
            for site in sorted(set(free[lost].tolist())):
                members = np.flatnonzero(free == site)
                gone[members] = True
                count += 1
                nucleated += 1
                size[count] = members.size
                owner[site] = count
                origin = before[members]
                owner[origin[owner[origin] == 0]] = count
            free = free[~gone]
        sum_capture += free.size * count
        sum_pair += free.size ** 2
    sig = captured * SITES / (D_STEP * sum_capture)
    sig1 = nucleated * SITES / (D_STEP * sum_pair)
    return (owner, size, count, free), len(landing), sig, sig1


def find_valley(h):
    """Deepest valley between two maxima: low peak, valley, high peak, ratio."""
    h = np.asarray(h, dtype=float)
    left = np.maximum.accumulate(h)
    right = np.maximum.accumulate(h[::-1])[::-1]
    lower = np.minimum(left, right)
    j = int(np.argmax(lower - h))
    low, high = int(np.argmax(h[:j + 1])), j + int(np.argmax(h[j:]))
    if lower[j] - h[j] < 1e-6 * h.max():
        return low, j, high, 1.0
    return low, j, high, h[j] / lower[j]


def lattice_valley(sizes):
    """Valley in running sums over WINDOW sizes, with its significance z."""
    sums = np.convolve(np.bincount(sizes)[2:], np.ones(WINDOW), "valid")
    low, j, high, ratio = find_valley(sums)
    peak = min(sums[low], sums[high])
    z = (peak - sums[j]) / np.sqrt(peak + sums[j]) if ratio < 1 else 0.0
    centre = 2 + WINDOW // 2
    return low + centre, j + centre, high + centre, ratio, z


rng = np.random.default_rng(12345)
empty = (np.zeros(SITES, np.int32), np.zeros(200000, np.int64), 0,
         np.zeros(0, np.int64))
flux_step = D_STEP / RATIO
first, dep0, SIG, SIG1 = grow(empty, flux_step, THETA0, rng)
jumped, dep1, _, _ = grow(first, JUMP * flux_step, THETA_END - THETA0, rng)
steady, dep2, _, _ = grow(first, flux_step, THETA_END - THETA0, rng)
for final, deposited in ((jumped, dep0 + dep1), (steady, dep0 + dep2)):
    assert final[1].sum() + final[3].size == deposited   # no atom lost
old = first[2]
sizes_jump = jumped[1][1:jumped[2] + 1]
sizes_steady = steady[1][1:steady[2] + 1]
lat_jump = lattice_valley(sizes_jump)
lat_steady = lattice_valley(sizes_steady)
lat_old = lattice_valley(sizes_jump[:old])
small = np.flatnonzero(sizes_jump < lat_jump[1])
young_below = np.mean(small >= old)
in_peak = np.flatnonzero(np.abs(sizes_jump - lat_jump[0]) <= WINDOW // 2)
young_peak = np.mean(in_peak >= old)
old_in_peak = int(np.sum(in_peak < old))
valley_level = int(np.sum(np.abs(sizes_jump - lat_jump[1]) <= WINDOW // 2))
common_size = int(np.argmax(np.bincount(sizes_jump)[:lat_jump[1]]))
new_ratio = (jumped[2] - old) / (steady[2] - old)

# ---------- mean-field theory ----------
KMAX = 140


def mean_field(ratio, sig, sig1, switch, end, factor):
    """Integrate adatoms, islands and clock over coverage; two equal grids."""
    def rates(theta, y, g):
        n1, islands, _ = y
        R = ratio / g(theta)
        return [1 - R * (2 * sig1 * n1 * n1 + sig * n1 * islands),
                R * sig1 * n1 * n1, R * sig * n1]
    start, parts = [0.0, 0.0, 0.0], []
    for a, b, g in ((0.0, switch, lambda t: 1.0), (switch, end, factor)):
        sol = solve_ivp(rates, (a, b), start, method="LSODA", args=(g,),
                        t_eval=np.linspace(a, b, 4001), rtol=1e-9, atol=1e-14)
        assert sol.success
        parts.append(sol.y)
        start = sol.y[:, -1]
    return parts


def poisson_sizes(parts, sig, sig1):
    n1, _, clock = np.hstack(parts)
    age = clock[-1] - clock
    k = np.arange(KMAX)[:, None]
    kernel = np.exp(xlogy(k, age) - age - gammaln(k + 1))
    return sig1 / sig * trapezoid(n1 * kernel, clock, axis=1)


def example(r, switch=THETA0):
    parts = mean_field(RATIO, SIG, SIG1, switch, THETA_END, lambda t: r)
    return parts, poisson_sizes(parts, SIG, SIG1)


mf, dist = example(JUMP)
_, dist_steady = example(1.0)
mf_valley = find_valley(dist)


# Poisson solution against direct integration of every island size
def hierarchy(theta, y, R):
    n1, n, islands = y[0], y[1:-1], y[-1]
    out = np.empty_like(y)
    out[0] = 1 - R * (2 * SIG1 * n1 * n1 + SIG * n1 * islands)
    out[1] = R * (SIG1 * n1 * n1 - SIG * n1 * n[0])
    out[2:-1] = R * SIG * n1 * (n[:-1] - n[1:])
    out[-1] = R * SIG1 * n1 * n1
    return out


y = np.zeros(KMAX + 2)
for a, b, R in ((0, THETA0, RATIO), (THETA0, THETA_END, RATIO / JUMP)):
    run = solve_ivp(hierarchy, (a, b), y, method="LSODA", args=(R,),
                    rtol=1e-8, atol=1e-13)
    assert run.success
    y = run.y[:, -1]
kernel_error = np.max(np.abs(y[1:-1] - dist)) / dist.max()
assert kernel_error < 1e-3

# One peak at constant flux, after a flux drop, and after a very early jump
EARLY = 0.002
ratio_steady = find_valley(dist_steady)[3]
ratio_drop = find_valley(example(0.2)[1])[3]
ratio_early = find_valley(example(JUMP, EARLY)[1])[3]
assert min(ratio_steady, ratio_drop, ratio_early) > 0.999
assert mf_valley[3] < 0.9

# Upper bound on the smallest jump that gives a clear valley in the example
lo, hi = 1.0, JUMP
for _ in range(10):
    mid = 0.5 * (lo + hi)
    if find_valley(example(mid)[1])[3] < 0.999:
        hi = mid
    else:
        lo = mid
r_min = hi

# Quasi-steady laws against the full equations at large D/F
BIG, s_, s1_ = 1e10, 4.0, 2.0
big = mean_field(BIG, s_, s1_, THETA0, THETA_END, lambda t: JUMP)
N0_law = (3 * s1_ / s_**2 / BIG * THETA0) ** (1 / 3)
gain_law = (1 + JUMP * (THETA_END - THETA0) / THETA0) ** (1 / 3)
clock0_law = 1.5 * THETA0 / N0_law
shift_law = clock0_law * (gain_law**2 - 1) / JUMP
N0_big, Nf_big = big[0][1, -1], big[1][1, -1]
clock0_big = big[0][2, -1]
shift_big = big[1][2, -1] - clock0_big
rise_big = big[1][0].max() / big[0][0, -1]
assert abs(N0_big / N0_law - 1) < 0.02
assert abs(Nf_big / N0_big / gain_law - 1) < 0.02
assert abs(clock0_big / clock0_law - 1) < 0.02
assert abs(shift_big / shift_law - 1) < 0.03
assert abs(rise_big / JUMP - 1) < 0.03

# Suddenness: exponential flux ramps below and above the limit 1/3
slopes = []
for steepness in (0.2, 0.6):
    ramp = mean_field(BIG, s_, s1_, THETA0, 1.1 * THETA0,
                      lambda t: np.exp(steepness * (t / THETA0 - 1)))
    n1 = ramp[1][0]
    slopes.append(np.log(n1[600] / n1[200]) / 0.01)
    assert abs(slopes[-1] - (steepness - 1 / 3)) < 0.02
assert slopes[0] < 0 < slopes[1]

N0_lat, Nf_lat = old / SITES, jumped[2] / SITES
N0_mf, Nf_mf = mf[0][1, -1], mf[1][1, -1]
per_cm2 = 1 / (SPACING * 1e-7) ** 2

print(f"T = {T:.0f} K, hop barrier = {BARRIER:.2f} eV")
print(f"attempt rate = {ATTEMPT:.1e} 1/s, spacing = {SPACING} nm")
print(f"hop rate = {hop_rate:.4g} 1/s, D = {D:.4g} sites^2/s")
print(f"flux = {F1} -> {F1 * JUMP:.3g} ML/s, initial D/F = {RATIO:.4g}")
print(f"coverage at jump, end = {THETA0}, {THETA_END} ML")
print(f"lattice sites = {SITES}")
print(f"capture numbers sigma, sigma1 = {SIG:.3f}, {SIG1:.3f}")
print("-- lattice simulation --")
print(f"islands/site at jump = {N0_lat:.3e} = {N0_lat * per_cm2:.3e} cm^-2")
print(f"islands/site at end = {Nf_lat:.3e} = {Nf_lat * per_cm2:.3e} cm^-2")
print(f"islands/site at end, no jump = {steady[2] / SITES:.3e}")
print(f"new islands, jump / no jump = {new_ratio:.2f}")
print(f"{WINDOW}-size sums: peaks at s = {lat_jump[0]}, {lat_jump[2]}; "
      f"valley s = {lat_jump[1]}")
print(f"most common single size below valley = {common_size}")
print(f"valley / lower peak = {lat_jump[3]:.3f}, z = {lat_jump[4]:.1f}")
print(f"no jump: ratio = {lat_steady[3]:.3f}, z = {lat_steady[4]:.1f}")
print(f"old islands only: ratio = {lat_old[3]:.3f}, z = {lat_old[4]:.1f}")
print(f"young share in small-size peak = {young_peak:.3f}")
print(f"old islands in that peak = {old_in_peak}, "
      f"all islands at valley = {valley_level}")
print(f"young share below valley = {young_below:.3f}")
print("sizes (atoms): islands with jump / without")
for a in range(2, 50, 4):
    c1 = np.sum((sizes_jump >= a) & (sizes_jump < a + 4))
    c2 = np.sum((sizes_steady >= a) & (sizes_steady < a + 4))
    print(f"  {a:2d}-{a + 3:2d}: {c1:5d} / {c2:5d}")
print(f"  50 up: {np.sum(sizes_jump >= 50):5d} / {np.sum(sizes_steady >= 50):5d}")
print("-- mean field, same parameters --")
print(f"islands/site at jump, end = {N0_mf:.3e}, {Nf_mf:.3e}")
print(f"adatoms/site before jump = {mf[0][0, -1]:.3e}")
print(f"adatoms/site, maximum after = {mf[1][0].max():.3e}")
print(f"clock at jump, gain after = {mf[0][2, -1]:.2f}, "
      f"{mf[1][2, -1] - mf[0][2, -1]:.2f}")
print(f"peaks at s = {mf_valley[0] + 2}, {mf_valley[2] + 2}; "
      f"valley s = {mf_valley[1] + 2}")
print(f"valley / lower peak = {mf_valley[3]:.3f}")
print(f"upper bound on smallest r with a clear valley = {r_min:.2f}")
print(f"ratio: steady {ratio_steady:.3f}, drop to 0.2 {ratio_drop:.3f}, "
      f"jump at {EARLY} ML {ratio_early:.3f}")
print(f"Poisson solution error = {kernel_error:.1e} of maximum")
print(f"-- limit D/F = {BIG:.0e}, sigma = {s_}, sigma1 = {s1_}: full / law --")
print(f"N at jump = {N0_big:.4e} / {N0_law:.4e} per site")
print(f"N end/N jump = {Nf_big / N0_big:.4f} / {gain_law:.4f}")
print(f"clock at jump = {clock0_big:.1f} / {clock0_law:.1f}")
print(f"clock gain = {shift_big:.2f} / {shift_law:.2f}")
print(f"adatom rise = {rise_big:.3f} / {JUMP:.3f}")
print(f"ramp 0.2, 0.6: adatom log slope = {slopes[0]:.3f}, {slopes[1]:.3f}")
print("-- neglected or simplified effects --")
capture_rate = F1 / N0_lat
breakup = ATTEMPT * np.exp(-(BARRIER + BOND) / kT)
dimer_hops = ATTEMPT * np.exp(-DIMER_BARRIER / kT) / capture_rate
print(f"atom capture per island before jump = {capture_rate:.3f} 1/s")
print(f"dimer breakup ({BOND} eV bond) = {breakup:.2e} 1/s")
print(f"dimer hops ({DIMER_BARRIER} eV) per atom caught by an average island = {dimer_hops:.1f}")
print(f"chance that dimer meets island in these hops = {dimer_hops * SIG * N0_lat / 4:.3f}")
print(f"desorption ({ADSORPTION} eV) = "
      f"{ATTEMPT * np.exp(-ADSORPTION / kT):.1e} 1/s")
print(f"flux landing on islands at end, at most = {THETA_END:.2f}")

# The second peak needs the jump, and vanishes without the young islands:
# the old ones alone do not even reach the valley level at small sizes
assert lat_jump[4] > 6 and lat_steady[4] < lat_jump[4] / 2
assert lat_old[4] < lat_jump[4] / 2
assert old_in_peak < valley_level
assert young_peak > 0.5 and young_below > 0.5 and new_ratio > 3
# constant capture numbers ignore their growth with coverage: factor two only
assert 0.5 < N0_mf / N0_lat < 2 and 0.5 < Nf_mf / Nf_lat < 2
print("OK")
```

Printed output:

```
T = 210 K, hop barrier = 0.40 eV
attempt rate = 1.0e+13 1/s, spacing = 0.29 nm
hop rate = 2514 1/s, D = 628.6 sites^2/s
flux = 0.003 -> 0.03 ML/s, initial D/F = 2.095e+05
coverage at jump, end = 0.1, 0.14 ML
lattice sites = 4194304
capture numbers sigma, sigma1 = 4.932, 1.316
-- lattice simulation --
islands/site at jump = 4.276e-03 = 5.085e+12 cm^-2
islands/site at end = 5.486e-03 = 6.524e+12 cm^-2
islands/site at end, no jump = 4.440e-03
new islands, jump / no jump = 7.40
5-size sums: peaks at s = 4, 27; valley s = 11
most common single size below valley = 2
valley / lower peak = 0.710, z = 10.3
no jump: ratio = 0.998, z = 0.1
old islands only: ratio = 0.992, z = 0.3
young share in small-size peak = 0.892
old islands in that peak = 564, all islands at valley = 1548
young share below valley = 0.763
sizes (atoms): islands with jump / without
   2- 5:  4683 /   838
   6- 9:  1622 /   950
  10-13:  1258 /  1206
  14-17:  1317 /  1298
  18-21:  1436 /  1429
  22-25:  1700 /  1569
  26-29:  1725 /  1632
  30-33:  1720 /  1654
  34-37:  1530 /  1588
  38-41:  1376 /  1401
  42-45:  1206 /  1265
  46-49:  1021 /  1024
  50 up:  2418 /  2768
-- mean field, same parameters --
islands/site at jump, end = 4.050e-03, 6.631e-03
adatoms/site before jump = 2.320e-04
adatoms/site, maximum after = 1.795e-03
clock at jump, gain after = 36.21, 6.26
peaks at s = 4, 37; valley s = 15
valley / lower peak = 0.541
upper bound on smallest r with a clear valley = 1.14
ratio: steady 1.000, drop to 0.2 1.000, jump at 0.002 ML 1.000
Poisson solution error = 3.9e-06 of maximum
-- limit D/F = 1e+10, sigma = 4.0, sigma1 = 2.0: full / law --
N at jump = 1.5505e-04 / 1.5536e-04 per site
N end/N jump = 1.7077 / 1.7100
clock at jump = 969.4 / 965.5
clock gain = 185.34 / 185.76
adatom rise = 9.903 / 10.000
ramp 0.2, 0.6: adatom log slope = -0.132, 0.267
-- neglected or simplified effects --
atom capture per island before jump = 0.702 1/s
dimer breakup (0.25 eV bond) = 2.52e-03 1/s
dimer hops (0.5 eV) per atom caught by an average island = 14.3
chance that dimer meets island in these hops = 0.075
desorption (2.5 eV) = 1.0e-47 1/s
flux landing on islands at end, at most = 0.14
OK
```
